# Why a monolayer's dipole per area is comparable and its polarization is not: verification in Python

```python
"""
Result under test: a neutral isolated layer has a unique out-of-plane dipole
per area p = integral z rho(z) dz. It fixes the potential step p/epsilon_0
and the coupling -p*F to a field F, without any thickness. The quotient
P = p/t depends on the convention for the thickness t and can reverse the
ranking of two layers. In a periodic cell of height L without a field
correction the dipole becomes p/(1 - 4 pi alpha/L), alpha being the
polarizability per area of the isolated layer (atomic units, Gaussian form).

Model: three ion sheets (the outer two displaced together by u), a smooth
confining well that stays centred at z = 0 when the sheets move, and one
filled band with two electrons per cell, in Hartree theory. The band is
assumed flat in the plane: its filling, the dipoles at given displacements,
the printed gap and the thermal factor rest on this. With free in-plane
motion at this density the layer would be a metal.
Internal units are atomic units; printed units accompany each number.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf

BOHR_M = const.physical_constants["Bohr radius"][0]
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / BOHR_M                         # one nanometre in bohr
PCM = const.e / BOHR_M * 1e12              # atomic unit of p in pC/m
FIELD_MVCM = HARTREE_EV / BOHR_M / 1e8     # atomic unit of field in MV/cm

cell_area_nm2 = 0.14
AREA = cell_area_nm2 * NM**2
WELL_DEPTH = 0.25
WELL_EDGE = 1.0
ION_WIDTH = 0.8
OUTER_CHARGE, MIDDLE_CHARGE = 0.4, 1.2
ELECTRONS = 2.0


def solve_layer(u, sheet_distance, length=3.0 * NM, periodic=False,
                field=0.0, exchange=False, middle_shift=0.0):
    """Self-consistent layer; isolated unless periodic is True."""
    size = 2 * int(round(length / 0.6))
    h = length / size
    z = (np.arange(size) - size // 2) * h
    ions = np.zeros(size)
    for charge, centre in ((OUTER_CHARGE, u - sheet_distance / 2),
                           (MIDDLE_CHARGE, middle_shift),
                           (OUTER_CHARGE, u + sheet_distance / 2)):
        ions += (charge / AREA * np.exp(-((z - centre) / ION_WIDTH)**2 / 2)
                 / (ION_WIDTH * np.sqrt(2 * np.pi)))
    well = -WELL_DEPTH / 2 * (erf((z + sheet_distance / 2) / WELL_EDGE)
                              - erf((z - sheet_distance / 2) / WELL_EDGE))
    k = 2 * np.pi * np.fft.fftfreq(size, h)
    kinetic = np.fft.ifft((k**2 / 2)[:, None]
                          * np.fft.fft(np.eye(size), axis=0), axis=0).real
    kinetic = (kinetic + kinetic.T) / 2
    distance = np.abs(z[:, None] - z[None, :])

    def electrostatic_potential(rho):
        if periodic:
            rho_k = np.fft.fft(rho)
            phi_k = np.zeros(size, dtype=complex)
            phi_k[1:] = 4 * np.pi * rho_k[1:] / k[1:]**2
            return np.fft.ifft(phi_k).real
        # The second term is the quadrature correction at the kink of |z-z'|.
        return -2 * np.pi * (h * distance @ rho + h**2 / 6 * rho)

    density = np.exp(-(z / (0.3 * sheet_distance))**2 / 2)
    density *= ELECTRONS / AREA / (density.sum() * h)
    densities, residuals = [], []
    mixing = 0.15
    for _ in range(300):
        phi = electrostatic_potential(ions - density)
        interaction = -phi + field * z
        if exchange:
            interaction -= np.cbrt(3 * np.maximum(density, 0) / np.pi)
        levels, states = eigh(kinetic + np.diag(well + interaction),
                              subset_by_index=[0, 1])
        new_density = ELECTRONS / AREA * states[:, 0]**2 / h
        residual = new_density - density
        if np.max(np.abs(residual)) < 1e-11:
            break
        densities.append(density.copy())
        residuals.append(residual.copy())
        densities, residuals = densities[-7:], residuals[-7:]
        step = mixing * residual
        if len(residuals) > 1:
            d_res = np.diff(np.array(residuals), axis=0).T
            d_den = np.diff(np.array(densities), axis=0).T
            weights = np.linalg.lstsq(d_res, residual, rcond=1e-12)[0]
            step -= (d_den + mixing * d_res) @ weights
        density = density + step
    else:
        raise RuntimeError("self-consistency was not reached")
    rho = ions - density
    p = h * np.sum(z * rho)
    energy = (ELECTRONS / AREA * levels[0] - h * np.sum(density * interaction)
              + h * np.sum(rho * phi) / 2 - field * p)
    return SimpleNamespace(p=p, z=z, h=h, n=density, ions=ions, rho=rho,
                           phi=phi, levels=levels, energy=energy)


# Two layers with chosen dipoles; the ion displacement is solved for.
names = ("A", "B")
sheet_nm = np.array([0.60, 0.40])
target_pcm = np.array([10.0, 7.5])
gap_nm = 0.34
displacements, layers = [], []
for distance_nm, target in zip(sheet_nm, target_pcm):
    t = distance_nm * NM
    u = brentq(lambda x: solve_layer(x, t).p * PCM - target,
               0.0, 0.15 * t, xtol=1e-7)
    displacements.append(u)
    layers.append(solve_layer(u, t))
p_pcm = np.array([layer.p * PCM for layer in layers])
assert np.allclose(p_pcm, target_pcm, rtol=1e-4)
A = layers[0]
uA, tA = displacements[0], sheet_nm[0] * NM

# Reversing the displacement reverses the dipole.
reversed_layer = solve_layer(-uA, tA)
assert abs(reversed_layer.p + A.p) < 1e-4 * A.p

# Moving only the middle sheet: the electrons overcompensate its dipole.
middle_shift = 0.35 * tA
middle_bare_pcm = MIDDLE_CHARGE * middle_shift / AREA * PCM
middle_total_pcm = solve_layer(0.0, tA, middle_shift=middle_shift).p * PCM
assert middle_total_pcm < target_pcm[0] < middle_bare_pcm

# Origin dependence, for the neutral layer and with 1% of electrons removed.
shift = 1.0 * NM


def origin_change(rho):
    return A.h * (np.sum((A.z - shift) * rho) - np.sum(A.z * rho))


neutral_change = origin_change(A.rho) * PCM
charged_change = origin_change(A.ions - 0.99 * A.n) * PCM
expected_change = -0.01 * ELECTRONS / AREA * shift * PCM
assert abs(neutral_change) < 1e-5
assert abs(charged_change - expected_change) < 1e-4 * abs(expected_change)

# Potential plateaus of the self-consistent layers against p/epsilon_0.
steps = np.array([(x.phi[-1] - x.phi[0]) * HARTREE_EV for x in layers])
steps_from_p = p_pcm * 1e-12 / const.epsilon_0
assert np.allclose(steps, steps_from_p, rtol=1e-4)

# Point-charge disks of equal p but different charge separation.
radius_nm, probe_nm, lattice_nm = 50.0, 1.0, 0.4
count = int(radius_nm / lattice_nm) + 1
axis = np.arange(-count, count + 1) * lattice_nm
r2 = (axis[:, None]**2 + axis[None, :]**2).ravel()
r2 = r2[r2 <= radius_nm**2]
separations_nm = (0.1, 0.3)
disk_steps = []
for separation in separations_nm:
    charge = p_pcm[0] * 1e-12 * (lattice_nm * 1e-9)**2 / (separation * 1e-9)

    def disk_potential(height):
        terms = (1 / np.sqrt(r2 + (height - separation / 2)**2)
                 - 1 / np.sqrt(r2 + (height + separation / 2)**2))
        return charge * terms.sum() / (4 * np.pi * const.epsilon_0 * 1e-9)

    disk_steps.append(disk_potential(probe_nm) - disk_potential(-probe_nm))
edge_loss = probe_nm / np.hypot(radius_nm, probe_nm)
disk_formula = steps_from_p[0] * (1 - edge_loss)
assert np.allclose(disk_steps, disk_formula, rtol=2e-4)

# Energy derivative and polarizability from finite external fields.
small_field = 5e-4
plus = solve_layer(uA, tA, field=small_field)
minus = solve_layer(uA, tA, field=-small_field)
energy_dipole = -(plus.energy - minus.energy) / (2 * small_field)
alpha = (plus.p - minus.p) / (2 * small_field)
assert abs(energy_dipole - A.p) < 2e-3 * A.p
assert alpha > 0

# Independent periodic calculations against the isolated-layer prediction.
heights_nm = (2.0, 3.0, 4.0)
supercells = []
for height in heights_nm:
    direct = solve_layer(uA, tA, length=height * NM, periodic=True).p
    predicted = A.p / (1 - 4 * np.pi * alpha / (height * NM))
    # The tolerance allows for response beyond linear order in the field.
    assert abs(direct / predicted - 1) < 5e-3
    supercells.append((height, direct * PCM, predicted * PCM))

# Thickness conventions and the ranking of the two layers.
electron_nm = []
for layer in layers:
    cumulative = np.cumsum(layer.n) * layer.h * AREA / ELECTRONS
    inside = (cumulative > 1e-5) & (cumulative < 1 - 1e-5)
    edges = np.interp([0.005, 0.995], cumulative[inside], layer.z[inside])
    electron_nm.append((edges[1] - edges[0]) / NM)
conventions = {"outer sheets": sheet_nm,
               "99% electrons": np.array(electron_nm),
               "sheets + gap": sheet_nm + gap_nm}
polarizations = {name: 0.1 * p_pcm / thickness
                 for name, thickness in conventions.items()}
assert p_pcm[0] > p_pcm[1] and steps[0] > steps[1]
assert polarizations["outer sheets"][0] < polarizations["outer sheets"][1]
assert polarizations["sheets + gap"][0] > polarizations["sheets + gap"][1]

# Sizes of neglected effects for the same layers.
exchange_pcm = [solve_layer(u, d * NM, exchange=True).p * PCM
                for u, d in zip(displacements, sheet_nm)]
one_pm_change = (solve_layer(uA + 0.001 * NM, tA).p - A.p) * PCM
induced_pcm = alpha / FIELD_MVCM * PCM
gap_ev = (A.levels[1] - A.levels[0]) * HARTREE_EV
thermal_ev = const.k * 300 / const.e
thermal_factor = np.exp(-gap_ev / (2 * thermal_ev))
internal_field = steps[0] / (sheet_nm[0] * 1e-9) / 1e8

print(f"Cell area: {cell_area_nm2:.2f} nm^2; electrons per cell: {ELECTRONS:.0f}")
print(f"Ion charges outer, middle: {OUTER_CHARGE:.1f}, {MIDDLE_CHARGE:.1f} e")
print(f"Ion Gaussian width: {ION_WIDTH / NM:.4f} nm")
print(f"Well depth: {WELL_DEPTH * HARTREE_EV:.3f} eV")
print(f"Well edge width: {WELL_EDGE / NM:.4f} nm")
print(f"Chosen van der Waals gap: {gap_nm:.2f} nm")
for i, name in enumerate(names):
    print(f"{name}: outer-sheet distance: {sheet_nm[i]:.2f} nm")
    print(f"{name}: outer-pair displacement: {displacements[i] / NM:.4f} nm")
    print(f"{name}: dipole per area: {p_pcm[i]:.3f} pC/m")
    p_e_angstrom = p_pcm[i] * 1e-12 / const.e * 1e-10
    print(f"{name}: dipole per area, converted: {p_e_angstrom:.6f} e/angstrom")
    print(f"{name}: potential step from Poisson: {steps[i]:.4f} V")
    print(f"{name}: potential step p/epsilon_0: {steps_from_p[i]:.4f} V")
print(f"A: middle sheet moved instead by: {middle_shift / NM:.3f} nm")
print(f"A: its bare ion dipole, total p: {middle_bare_pcm:.2f}, "
      f"{middle_total_pcm:.2f} pC/m")
for name, thickness in conventions.items():
    P = polarizations[name]
    print(f"{name}: t_A, t_B = {thickness[0]:.3f}, {thickness[1]:.3f} nm")
    print(f"{name}: P_A, P_B = {P[0]:.3f}, {P[1]:.3f} uC/cm2")
print(f"Origin shift tested: {shift / NM:.1f} nm")
print(f"A: p change on shift, neutral: {abs(neutral_change):.1e} pC/m")
print(f"A: p change on shift, 1% electrons removed: {charged_change:.2f} pC/m")
print(f"Disk radius, probe height: {radius_nm:.0f}, {probe_nm:.0f} nm")
print(f"Disk square-lattice constant: {lattice_nm:.1f} nm")
for separation, value in zip(separations_nm, disk_steps):
    print(f"Disk step, charge separation {separation:.1f} nm: {value:.4f} V")
print(f"Disk step from formula: {disk_formula:.4f} V")
print(f"Finite-disk loss of step: {100 * edge_loss:.2f} %")
print(f"External test field: {small_field * FIELD_MVCM:.3f} MV/cm")
print(f"A: dipole from energy derivative: {energy_dipole * PCM:.3f} pC/m")
print(f"A: polarizability length 4 pi alpha: {4*np.pi*alpha/NM:.4f} nm")
for height, direct, predicted in supercells:
    print(f"A: supercell {height:.0f} nm, direct p: {direct:.3f} pC/m; "
          f"formula: {predicted:.3f} pC/m")
print(f"With local exchange, p_A, p_B: {exchange_pcm[0]:.3f}, "
      f"{exchange_pcm[1]:.3f} pC/m")
print(f"A: p change for 1 pm extra displacement: {one_pm_change:.3f} pC/m")
print(f"A: dipole induced by 1 MV/cm: {induced_pcm:.3f} pC/m")
print(f"A: Hartree subband gap: {gap_ev:.3f} eV")
print(f"A: thermal factor exp(-gap/2kT) at 300 K: {thermal_factor:.1e}")
print(f"A: electron energy step divided by gap: {steps[0] / gap_ev:.3f}")
print(f"A: potential step / outer-sheet distance: {internal_field:.2f} MV/cm")
print("verified")
```

Printed output:

```
Cell area: 0.14 nm^2; electrons per cell: 2
Ion charges outer, middle: 0.4, 1.2 e
Ion Gaussian width: 0.0423 nm
Well depth: 6.803 eV
Well edge width: 0.0529 nm
Chosen van der Waals gap: 0.34 nm
A: outer-sheet distance: 0.60 nm
A: outer-pair displacement: 0.0178 nm
A: dipole per area: 10.000 pC/m
A: dipole per area, converted: 0.006242 e/angstrom
A: potential step from Poisson: 1.1294 V
A: potential step p/epsilon_0: 1.1294 V
B: outer-sheet distance: 0.40 nm
B: outer-pair displacement: 0.0136 nm
B: dipole per area: 7.500 pC/m
B: dipole per area, converted: 0.004681 e/angstrom
B: potential step from Poisson: 0.8471 V
B: potential step p/epsilon_0: 0.8471 V
A: middle sheet moved instead by: 0.210 nm
A: its bare ion dipole, total p: 288.39, -12.65 pC/m
outer sheets: t_A, t_B = 0.600, 0.400 nm
outer sheets: P_A, P_B = 1.667, 1.875 uC/cm2
99% electrons: t_A, t_B = 0.790, 0.606 nm
99% electrons: P_A, P_B = 1.265, 1.238 uC/cm2
sheets + gap: t_A, t_B = 0.940, 0.740 nm
sheets + gap: P_A, P_B = 1.064, 1.014 uC/cm2
Origin shift tested: 1.0 nm
A: p change on shift, neutral: 5.7e-13 pC/m
A: p change on shift, 1% electrons removed: -22.89 pC/m
Disk radius, probe height: 50, 1 nm
Disk square-lattice constant: 0.4 nm
Disk step, charge separation 0.1 nm: 1.1068 V
Disk step, charge separation 0.3 nm: 1.1068 V
Disk step from formula: 1.1068 V
Finite-disk loss of step: 2.00 %
External test field: 2.571 MV/cm
A: dipole from energy derivative: 10.000 pC/m
A: polarizability length 4 pi alpha: 0.5879 nm
A: supercell 2 nm, direct p: 14.148 pC/m; formula: 14.163 pC/m
A: supercell 3 nm, direct p: 12.432 pC/m; formula: 12.437 pC/m
A: supercell 4 nm, direct p: 11.720 pC/m; formula: 11.723 pC/m
With local exchange, p_A, p_B: 12.129, 9.061 pC/m
A: p change for 1 pm extra displacement: 0.555 pC/m
A: dipole induced by 1 MV/cm: 0.521 pC/m
A: Hartree subband gap: 1.524 eV
A: thermal factor exp(-gap/2kT) at 300 K: 1.6e-13
A: electron energy step divided by gap: 0.741
A: potential step / outer-sheet distance: 18.82 MV/cm
verified
```
